# Strain Sharing in a Released Symmetric Si/SiGe/Si Membrane: verification in Python

```python
"""Strain sharing in a released, coherent, symmetric Si/SiGe/Si (001) membrane.
Result under test, to first order in the misfit f = (a_core - a_si)/a_si:
  strain_si   =  f G_core / (G_si + G_core)
  strain_core = -f G_si   / (G_si + G_core),   G = M t
M = C11 + C12 - 2 C12^2/C11 is the biaxial modulus, t the total thickness of
each material. Strains refer to each material's own relaxed lattice.
Units: nm, GPa, N/m (1 GPa nm = 1 N/m). Material inputs are rough values.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def biaxial_modulus(c):
    return c[0] + c[1] - 2 * c[1]**2 / c[0]


def stiffness(c):
    """Cubic stiffness matrix, order xx, yy, zz, yz, xz, xy."""
    C = np.diag([c[0]] * 3 + [c[2]] * 3).astype(float)
    for i in range(3):
        for j in range(3):
            if i != j:
                C[i, j] = c[1]
    return C


def shared_strains(f, t_si, t_core, c_si, c_core):
    g_si = biaxial_modulus(c_si) * t_si
    g_core = biaxial_modulus(c_core) * t_core
    return f * g_core / (g_si + g_core), -f * g_si / (g_si + g_core)


def plate_minimum(thick, consts, eigen, surface_stress=0.0):
    """Minimize the elastic energy of a free layered plate.
    In-plane strain is linear in z; the other strains are free at each point.
    Returns mid-plane strains, curvatures (1/nm), normal strains, energy."""
    h = sum(thick)
    n = 6 + 6 * len(thick)
    K, load, points = np.zeros((n, n)), np.zeros(n), []
    bottom, p = -h / 2, 0
    for t, c, e in zip(thick, consts, eigen):
        C, e_free = stiffness(c), e * np.array([1, 1, 1, 0, 0, 0.0])
        for g in (-1, 1):
            z = (bottom + t / 2 + g * t / (2 * np.sqrt(3))) / h
            B = np.zeros((6, n))
            for row, col in ((0, 0), (1, 1), (5, 2)):
                B[row, col], B[row, col + 3] = 1, z
            for k in range(3):
                B[2 + k, 6 + 3 * p + k] = 1
            K += t / 2 * B.T @ C @ B
            load += t / 2 * B.T @ C @ e_free
            points.append((t / 2, B, C, e_free))
            p += 1
        bottom += t
    load[:2] -= 2 * surface_stress
    u = np.linalg.solve(K, load)
    energy = sum(0.5 * w * (B @ u - e) @ C @ (B @ u - e)
                 for w, B, C, e in points)
    return u[:3], u[3:6] / h, u[6::3], energy


def strip_strain(half_width, cell, t_core, t_one_si, c_core, c_si, f):
    """Finite elements for a quarter cross-section of a long free strip.
    The strain along the strip is one free constant. Returns cell centres,
    mean Si strain across the strip, and the strain along the strip."""
    nx = round(half_width / cell)
    n_core = round(t_core / 2 / cell)
    nz = n_core + round(t_one_si / cell)
    size = 2 * (nx + 1) * (nz + 1) + 1
    pick = [0, 1, 2, 4]
    elements = []
    for c, e in ((c_core, f), (c_si, 0.0)):
        C = stiffness(c)[np.ix_(pick, pick)]
        k, r = np.zeros((9, 9)), np.zeros(9)
        for a in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
            for b in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
                dx = np.array([-(1 - b), 1 - b, b, -b]) / cell
                dz = np.array([-(1 - a), -a, a, 1 - a]) / cell
                B = np.zeros((4, 9))
                B[0, 0:8:2], B[2, 1:8:2] = dx, dz
                B[3, 0:8:2], B[3, 1:8:2] = dz, dx
                B[1, 8] = 1
                w = cell**2 / 4
                k += w * B.T @ C @ B
                r += w * B.T @ C @ (e * np.array([1, 1, 1, 0.0]))
        elements.append((k, r))
    rows, cols, vals, load = [], [], [], np.zeros(size)
    for i in range(nx):
        for j in range(nz):
            k, r = elements[0] if j < n_core else elements[1]
            q = i * (nz + 1) + j
            nodes = [q, q + nz + 1, q + nz + 2, q + 1]
            dof = np.array([d for m in nodes for d in (2*m, 2*m + 1)]
                           + [size - 1])
            rows.append(np.repeat(dof, 9))
            cols.append(np.tile(dof, 9))
            vals.append(k.ravel())
            load[dof] += r
    K = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(size, size)).tocsr()
    fixed = [2 * j for j in range(nz + 1)]
    fixed += [2 * i * (nz + 1) + 1 for i in range(nx + 1)]
    free = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros(size)
    u[free] = spsolve(K[free][:, free].tocsc(), load[free])
    ux = u[:-1:2].reshape(nx + 1, nz + 1)
    mean_ux = (0.5 * (ux[:, :-1] + ux[:, 1:]))[:, n_core:].mean(axis=1)
    return (np.arange(nx) + 0.5) * cell, np.diff(mean_ux) / cell, u[-1]


# ---------------- inputs (rough typical values) ----------------
x_ge = 0.20
t_one, t_core = 20.0, 80.0
t_si, h_total = 2 * t_one, 2 * t_one + t_core
a_si, a_ge, bowing = 0.5431, 0.5658, 0.0027
c_si = np.array([166.0, 64.0, 80.0])
c_ge = np.array([129.0, 48.0, 67.0])
c_core = (1 - x_ge) * c_si + x_ge * c_ge


def misfit(x, b=bowing):
    return ((a_ge - a_si) * x - b * x * (1 - x)) / a_si


f = misfit(x_ge)
m_si, m_core = biaxial_modulus(c_si), biaxial_modulus(c_core)
g_si, g_core = m_si * t_si, m_core * t_core
e_si, e_core = shared_strains(f, t_si, t_core, c_si, c_core)

# ---------------- sharing law against the full plate energy ----------------
for tc in (5.0, 20.0, 80.0, 300.0):
    for factor in (1.0, 3.0, 0.2):
        cc = factor * c_core
        mid, curv, normal, energy = plate_minimum(
            [t_one, tc, t_one], [c_si, cc, c_si], [0, f, 0])
        want, want_core = shared_strains(f, t_si, tc, c_si, cc)
        assert np.allclose(mid, [want, want, 0], atol=1e-11)
        assert abs(mid[0] - f - want_core) < 1e-11
        assert np.max(np.abs(curv)) * h_total < 1e-11
        assert abs(normal[0] + 2 * c_si[1] / c_si[0] * want) < 1e-11
        gc = biaxial_modulus(cc) * tc
        assert np.isclose(energy, gc * f**2 * g_si / (g_si + gc), rtol=1e-8)

# ---------------- bending when one Si layer is 1 nm too thick ----------------
stack = [t_one, t_core, t_one + 1.0]
edges = np.concatenate(([0], np.cumsum(stack))) - sum(stack) / 2
moduli, eigen = np.array([m_si, m_core, m_si]), np.array([0, f, 0])
A = [np.sum(moduli * np.diff(edges**(n + 1))) / (n + 1) for n in range(3)]
F = [np.sum(moduli * eigen * np.diff(edges**(n + 1))) / (n + 1)
     for n in range(2)]
kappa = (A[0] * F[1] - A[1] * F[0]) / (A[0] * A[2] - A[1]**2)
_, curv, _, _ = plate_minimum(stack, [c_si, c_core, c_si], eigen)
assert np.allclose(curv[:2], kappa, rtol=1e-7, atol=0)
assert abs(kappa) * h_total > 1e-5
radius = 1 / abs(kappa)
bend_range = abs(kappa) * sum(stack)

# ---------------- surface stress, rough size 1 N/m on each face -------------
tau = 1.0
surface_shift = -2 * tau / (g_si + g_core)
mid, _, _, _ = plate_minimum([t_one, t_core, t_one],
                             [c_si, c_core, c_si], [0, f, 0], tau)
assert abs(mid[0] - e_si - surface_shift) < 1e-11

# ---------------- free edges: finite-element strip ----------------
half_width = 600.0
zones = []
for cell in (10.0, 5.0):
    xc, strain, along = strip_strain(half_width, cell, t_core, t_one,
                                     c_core, c_si, f)
    assert abs(strain[0] / e_si - 1) < 0.01
    assert abs(along / e_si - 1) < 0.01
    off = np.abs(strain / e_si - 1) > 0.05
    assert off.any()
    zones.append(half_width - xc[off].min())
assert abs(zones[0] - zones[1]) < 15 and zones[1] < 2 * h_total
centre_strain, edge_strain = strain[0], strain[-1]

# ---------------- finite strain with third-order constants ----------------
third = (-800, -450, -60)  # C111, C112, C123 in GPa, rough Si values
s, ns, nc, fs = sp.symbols("s ns nc fs")


def energy_density(c, e, n):
    c111, c112, c123 = third
    return (c[0] * (e**2 + n**2 / 2) + c[1] * (e**2 + 2 * e * n)
            + sp.Rational(c111, 6) * (2 * e**3 + n**3)
            + c112 * (e**3 + e**2 * n + e * n**2) + c123 * e**2 * n)


lag_si = ((1 + s)**2 - 1) / 2
lag_core = (((1 + s) / (1 + fs))**2 - 1) / 2
total = (t_si * energy_density(c_si, lag_si, ns)
         + t_core * (1 + fs)**2 * energy_density(c_core, lag_core, nc))
unknowns = (s, ns, nc)
grad = sp.lambdify((s, ns, nc, fs), [sp.diff(total, v) for v in unknowns])
hess = sp.lambdify((s, ns, nc, fs), sp.hessian(total, unknowns).tolist())


def nonlinear_strain(f_value):
    v = np.zeros(3)
    for _ in range(30):
        step = np.linalg.solve(np.array(hess(*v, f_value), float),
                               np.array(grad(*v, f_value), float))
        v = v - step
    assert np.max(np.abs(step)) < 1e-12
    assert np.all(np.linalg.eigvalsh(np.array(hess(*v, f_value), float)) > 0)
    return v[0]


share = e_si / f
dev = [nonlinear_strain(q) / (share * q) - 1 for q in (f, f / 2, f / 4)]
assert abs(dev[0]) < 0.03
assert abs(dev[1] / dev[2] - 2) < 0.1  # relative error proportional to f

# ---------------- other sizes ----------------
no_bowing = misfit(x_ge, 0.0) / f - 1
composition = misfit(x_ge + 0.01) / f - 1
alpha_si, alpha_ge = 2.6e-6, 5.9e-6
heating = 100 * x_ge * (alpha_ge - alpha_si) / f
thickness_only = f * t_core / h_total

# Critical thickness estimate: work done by the misfit stress when a 60-degree
# dislocation spreads, against an isotropic logarithmic line energy.
burgers = a_si / np.sqrt(2)
nu = c_core[1] / (c_core[0] + c_core[1])
shear = m_core * (1 - nu) / (2 * (1 + nu))


def net_work(h):
    line = (shear * burgers**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))
            * (np.log(h / burgers) + 1))
    return m_core * f * h * burgers / 2 - line


h_crit = brentq(net_work, 2.0, 500.0)

# ---------------- output ----------------
print(f"Ge fraction x: {x_ge:.2f}")
print(f"Each Si layer: {t_one:.0f} nm; SiGe core: {t_core:.0f} nm")
print(f"Lattice parameters Si, Ge: {a_si:.4f}, {a_ge:.4f} nm")
print(f"Bowing parameter: {bowing:.4f} nm")
print(f"Lattice parameter SiGe: {a_si * (1 + f):.4f} nm")
print(f"C11, C12, C44 of Si: {c_si[0]:.0f}, {c_si[1]:.0f}, {c_si[2]:.0f} GPa")
print(f"C11, C12, C44 of Ge: {c_ge[0]:.0f}, {c_ge[1]:.0f}, {c_ge[2]:.0f} GPa")
print("C11, C12, C44 of SiGe: "
      f"{c_core[0]:.1f}, {c_core[1]:.1f}, {c_core[2]:.1f} GPa")
print(f"Misfit f: {100*f:.3f} %")
print(f"Biaxial modulus Si, SiGe: {m_si:.1f}, {m_core:.1f} GPa")
print(f"Stiffness M t of Si total, SiGe: {g_si:.0f}, {g_core:.0f} N/m")
print(f"Force held by substrate before release: {g_core*f:.1f} N/m")
print(f"Share of misfit taken by Si: {share:.4f}")
print(f"In-plane strain Si: {100*e_si:+.3f} %")
print(f"In-plane strain SiGe: {100*e_core:+.3f} %")
print(f"Normal strain Si: {-200*c_si[1]/c_si[0]*e_si:+.3f} %")
print(f"Stress Si, SiGe: {m_si*e_si:+.3f}, {m_core*e_core:+.3f} GPa")
print(f"Force Si total, SiGe: {g_si*e_si:+.2f}, {g_core*e_core:+.2f} N/m")
print(f"Common lattice parameter: {a_si*(1+e_si):.4f} nm")
print(f"Elastic energy left after release: {100*g_si/(g_si+g_core):.1f} %")
print(f"Si strain from thickness alone: {100*thickness_only:+.3f} %")
for tc in (20.0, 40.0, 80.0):
    p, q = shared_strains(f, t_si, tc, c_si, c_core)
    print(f"Core {tc:.0f} nm: Si {100*p:+.3f} %, SiGe {100*q:+.3f} %")
print("Relative changes of the Si strain:")
print(f"  bowing left out: {100*no_bowing:+.1f} %")
print(f"  x larger by 0.01 (misfit only): {100*composition:+.1f} %")
print(f"  elastic nonlinearity: {100*dev[0]:+.2f} %")
print(f"  same at f/2, f/4: {100*dev[1]:+.3f}, {100*dev[2]:+.3f} %")
print(f"  100 K warmer: {100*heating:+.2f} %")
print(f"  surface stress {tau:.0f} N/m per face: "
      f"{100*surface_shift/e_si:+.2f} %")
print("One Si layer 1 nm thicker:")
print(f"  bending radius: {radius/1000:.0f} um")
print(f"  strain difference between faces: {100*bend_range:.4f} %")
print(f"  that difference / Si strain: {100*bend_range/e_si:.1f} %")
print(f"  size scale sqrt(h R): {np.sqrt(h_total*radius)/1000:.1f} um")
print(f"Strip of width {2*half_width:.0f} nm, finite elements:")
print(f"  Si strain across strip, centre: {100*centre_strain:+.3f} %")
print(f"  strain along strip: {100*along:+.3f} %")
print(f"  Si strain in edge cell (5 nm mesh, not converged): {100*edge_strain:+.3f} %")
print(f"  edge zone with error above 5 %: {zones[1]:.0f} nm")
print(f"Equilibrium critical thickness without Si cap, estimate: {h_crit:.0f} nm")
print("success")
```

Running it gives:

```
Ge fraction x: 0.20
Each Si layer: 20 nm; SiGe core: 80 nm
Lattice parameters Si, Ge: 0.5431, 0.5658 nm
Bowing parameter: 0.0027 nm
Lattice parameter SiGe: 0.5472 nm
C11, C12, C44 of Si: 166, 64, 80 GPa
C11, C12, C44 of Ge: 129, 48, 67 GPa
C11, C12, C44 of SiGe: 158.6, 60.8, 77.4 GPa
Misfit f: 0.756 %
Biaxial modulus Si, SiGe: 180.7, 172.8 GPa
Stiffness M t of Si total, SiGe: 7226, 13823 N/m
Force held by substrate before release: 104.6 N/m
Share of misfit taken by Si: 0.6567
In-plane strain Si: +0.497 %
In-plane strain SiGe: -0.260 %
Normal strain Si: -0.383 %
Stress Si, SiGe: +0.897, -0.449 GPa
Force Si total, SiGe: +35.89, -35.89 N/m
Common lattice parameter: 0.5458 nm
Elastic energy left after release: 34.3 %
Si strain from thickness alone: +0.504 %
Core 20 nm: Si +0.245 %, SiGe -0.512 %
Core 40 nm: Si +0.370 %, SiGe -0.387 %
Core 80 nm: Si +0.497 %, SiGe -0.260 %
Relative changes of the Si strain:
  bowing left out: +10.5 %
  x larger by 0.01 (misfit only): +5.1 %
  elastic nonlinearity: +0.77 %
  same at f/2, f/4: +0.386, +0.193 %
  100 K warmer: +0.87 %
  surface stress 1 N/m per face: -1.91 %
One Si layer 1 nm thicker:
  bending radius: 489 um
  strain difference between faces: 0.0247 %
  that difference / Si strain: 5.0 %
  size scale sqrt(h R): 7.7 um
Strip of width 1200 nm, finite elements:
  Si strain across strip, centre: +0.497 %
  strain along strip: +0.497 %
  Si strain in edge cell (5 nm mesh, not converged): -0.074 %
  edge zone with error above 5 %: 82 nm
Equilibrium critical thickness without Si cap, estimate: 13 nm
success
```
